# Barrier of a double well from two images and their forces

## Problem

When the polarization of a ferroelectric cell reverses, its atoms move from one stable arrangement to another. Along a chosen path between the two, the energy rises from a well, passes a barrier and falls into the second well. A calculation samples this path at a few arrangements, called images. For each image it gives the energy and the forces on the atoms.

Take as a model the dimensionless energy

$$V(x)=(x^2-1)^2 ,$$

where $x$ is the position along the path. The wells are at $x=\pm1$, with $V=0$, and their energy is taken as known. Between them there are two images, at $x=-0.5$ and $x=0.5$. The force along the path is $F=-dV/dx$, so a positive force pushes towards larger $x$.

1. Estimate the barrier from the two images, and find the error relative to the true barrier.
2. Find out how the estimate changes if the images are moved.
3. Apply the result to a cell of hafnia with a barrier of 0.4 eV, and judge whether the remaining error matters.

## A tempting solution

The energies of the images are

$$V(\pm0.5)=(0.25-1)^2=0.5625 .$$

The two images are equally high and lie on either side of the middle. It is tempting to conclude that the path is level between them, and to report the highest calculated energy, 0.5625, as the barrier.

The true barrier follows from

$$V'(x)=2(x^2-1)\,2x=4x(x^2-1),$$

which vanishes at $x=0$ and $x=\pm1$. The second derivative is $V''(x)=12x^2-4$. It equals $-4$ at $x=0$, so that point is a maximum, with $V(0)=1$. Relative to this barrier, the error is

$$\frac{1-0.5625}{1}=43.75\ \text{percent}.$$

## Where the fault lies

Equal energies at two points say nothing about the energy between them. The forces do, and the tempting solution has ignored them:

$$F(-0.5)=-4(-0.5)(0.25-1)=-1.5,\qquad F(0.5)=-4(0.5)(0.25-1)=+1.5 .$$

At the left image the force points left, back to the left well. The energy is therefore still rising as one moves right. At the right image the force points right, so the energy rises as one moves left. Both images stand on slopes that climb towards the middle. At the top of a smooth barrier the force along the path is zero, and neither image meets that condition.

One might try to repair the estimate with a smooth curve through the known energies, still without forces. Four energies are available: 0 at $x=\pm1$ and 0.5625 at $x=\pm0.5$. They fix one cubic $q(x)$. The data are unchanged when $x$ is replaced by $-x$, so $q(-x)$ fits them too. Since the cubic is unique, $q(-x)=q(x)$, and the odd powers are absent. An even polynomial of degree at most three that vanishes at $\pm1$ has the form $q=c(1-x^2)$. The images then give

$$c(1-0.25)=0.5625\quad\Rightarrow\quad c=0.75 .$$

The top is 0.75, and the error is 25 percent. This is better, but the curve contradicts the calculated forces. Its slope at the left image is $-2(0.75)(-0.5)=0.75$, half the true slope of 1.5. A smooth curve is not enough; it should also respect the slopes.

## The right solution

### The cubic that matches energies and forces

Let the images be at $x_1$ and $x_2=x_1+L$, with energies $V_1,V_2$ and forces $F_1,F_2$. These are four data, and a cubic has four coefficients. Measure the position from the midpoint, $y=x-(x_1+x_2)/2$, so that the images are at $y=\mp L/2$, and write

$$p=c_0+c_1y+c_2y^2+c_3y^3,\qquad \frac{dp}{dy}=c_1+2c_2y+3c_3y^2 .$$

The slope must equal $-F_1$ at the left image and $-F_2$ at the right one. Sums and differences of the conditions separate the even coefficients from the odd ones.

Adding the two energy conditions removes $c_1$ and $c_3$:

$$V_1+V_2=2c_0+\frac{c_2L^2}{2}.$$

Subtracting the left slope from the right slope removes them as well:

$$-F_2+F_1=2c_2\left(\frac L2+\frac L2\right)=2c_2L
\quad\Rightarrow\quad c_2=\frac{F_1-F_2}{2L}.$$

Inserting $c_2$ in the first relation gives the value at the midpoint:

$$c_0=\frac{V_1+V_2}{2}-\frac{c_2L^2}{4}
=\frac{V_1+V_2}{2}+\frac{L(F_2-F_1)}{8}. \tag{1}$$

The correction is positive when the forces point away from each other, as they do on the two sides of a barrier.

The odd coefficients follow from the energy difference and the sum of the slopes:

$$V_2-V_1=c_1L+\frac{c_3L^3}{4},\qquad
-(F_1+F_2)=2c_1+\frac{3c_3L^2}{2}. \tag{2}$$

### The barrier estimate

Here $L=1$, $V_1=V_2=0.5625$, $F_1=-1.5$ and $F_2=1.5$. Both left sides in (2) vanish. The first relation gives $c_1=-c_3/4$; the second then becomes $-c_3/2+3c_3/2=c_3=0$, and so $c_1=0$. The even coefficients are

$$c_2=\frac{-1.5-1.5}{2}=-1.5,\qquad
c_0=0.5625+\frac{1.5+1.5}{8}=0.5625+0.375=0.9375 .$$

The midpoint is $x=0$, so $y=x$ and

$$p(x)=0.9375-1.5x^2 .$$

This is a parabola that opens downwards, and its maximum is at $x=0$. The estimated barrier is 0.9375, and the error relative to the true barrier is 6.25 percent. The highest of the same two images had given 43.75 percent, seven times as much, and the smooth curve through four energies without forces had given 25 percent, four times as much.

### Why 6.25 percent remains

The difference $V-p$ is a polynomial of degree four. Its leading coefficient is 1, since $p$ has no fourth power. At each image both the difference and its slope are zero, so each image is a double zero. Two double zeros account for all four factors:

$$V(x)-p(x)=\left(x+\tfrac12\right)^2\left(x-\tfrac12\right)^2
=\left(x^2-\tfrac14\right)^2 . \tag{3}$$

At $x=0$ this is $1/16=0.0625$. The remaining error comes from the fourth power in the energy, which a cubic cannot follow. The difference is never negative, so the cubic lies below the true curve or touches it. The cubic uses only the two images. Adding the two known well energies gives six data, and the polynomial of degree five that they fix is $V$ itself, with no error. That happens only because this model is a quartic and would not hold on a general path.

## Moving the images

### Closer together or further apart

Put the images at $x=\pm h$, with $0<h<1$. The highest image has the energy $(1-h^2)^2$, and its error is

$$1-(1-h^2)^2=2h^2-h^4 .$$

For the cubic, the argument that led to (3) gives $V-p=(x^2-h^2)^2$. Hence

$$p=(1-2x^2+x^4)-(x^4-2h^2x^2+h^4)=1-h^4-2(1-h^2)x^2 .$$

The coefficient of $x^2$ is negative, so the maximum is at $x=0$ and the error is $h^4$.

For $h=0.25$ the highest image misses 12.11 percent of the barrier and the cubic 0.39 percent. Halving $h$ from 0.5 has divided the error of the cubic by 16, but that of the highest image by only 3.6.

In the opposite limit, $h\to1$, both errors tend to 100 percent. The images then sit in the wells, where energy and force are both zero, and they carry no sign of a barrier. Forces help when the images stand on the flanks.

### Shifted to one side

A real calculation need not place its images symmetrically about the top. Keep the spacing at 1 and put the images at $-0.3$ and $0.7$. Then

$$V_1=(0.09-1)^2=0.8281,\qquad V_2=(0.49-1)^2=0.2601,$$

$$F_1=-4(-0.3)(-0.91)=-1.092,\qquad F_2=-4(0.7)(-0.51)=1.428 .$$

The highest image now has an error of 17.19 percent, because it happens to lie nearer the top. For the cubic, the even coefficients are

$$c_2=\frac{-1.092-1.428}{2}=-1.26,\qquad
c_0=0.5441+\frac{2.52}{8}=0.8591 .$$

Equations (2) read $c_1+c_3/4=-0.568$ and $2c_1+3c_3/2=-0.336$. Half of the second minus the first gives $c_3/2=0.400$. Thus $c_3=0.8$ and $c_1=-0.768$.

The midpoint is no longer the maximum, and $c_0$ is not the barrier estimate. The top follows from $c_1+2c_2y+3c_3y^2=0$. With $r=\sqrt{c_2^2-3c_1c_3}$, the roots are $y=(-c_2\pm r)/(3c_3)$. The second derivative there is $2c_2+6c_3y=\pm2r$, so the lower sign belongs to the maximum. Multiplying numerator and denominator by $-c_2+r$ gives a form that also works when $c_3=0$ and $c_2<0$:

$$y_{\max}=\frac{c_1}{r-c_2}. \tag{4}$$

Here $r=\sqrt{1.5876+1.8432}=1.852$ and $y_{\max}=-0.768/3.112=-0.247$. The midpoint is at $x=0.2$, so the top is at $x=-0.047$, close to the true position. Its height is

$$0.8591+0.1895-0.0767-0.0120=0.960 ,$$

and the error is 4.01 percent, less than in the symmetric case.

This can be made general for the present well. Let the images be at $a<0<b$ with $b-a=1$. As before, $V-p=(x-a)^2(x-b)^2\ge0$. Between the images $p\le V\le1$, so the estimate is never too high. It is also at least

$$p(0)=1-a^2b^2 .$$

The product of the two positive numbers $-a$ and $b$, whose sum is 1, is at most $1/4$. Hence $a^2b^2\le1/16$, and the error cannot exceed 6.25 percent. The symmetric placing reaches this value and is the worst case at this spacing.

## When the cubic misleads

The bound rests on the shape of $V$. Four data cannot fix an unknown curve. Adding $A(x^2-\tfrac14)^2$ to $V$ changes neither the energies nor the forces at $x=\pm0.5$, for any $A$, and the cubic is therefore the same.

Take $A=-8$, but add the term only between the images, so that the wells stay at zero energy. The term and its slope vanish at the images, so the pieces join without a kink. With $t=x^2$, the energy between the images is

$$(t-1)^2-8\left(t-\tfrac14\right)^2=0.5+2t-7t^2 .$$

At $x=0$ it has a local minimum of height 0.5. The maximum is at $t=1/7$, on either side of the middle, with height $0.5+1/7=0.643$. The cubic still reports 0.9375, which is now 46 percent too high.

Such a dip would represent an intermediate structure that is stable along the path. One more image at the predicted top exposes this dip. For the original well it would show energy 1 and zero force. For the altered curve it would show 0.5, in plain conflict with the prediction.

## A hafnia cell

Consider a cell of four formula units of HfO$_2$ whose polarization reverses uniformly. Four oxygen atoms each move 0.05 nm from the middle of the path to a well. The path length $s$ adds their displacements in quadrature, so half the path is

$$s_0=\sqrt{4\times(0.05\ \text{nm})^2}=0.10\ \text{nm}.$$

The model energy is $E(s)=E_b[(s/s_0)^2-1]^2$ with $E_b=0.4$ eV. These are rough values, meant to lie in the range relevant to hafnia. The force required is the component along the path, $-dE/ds$. In a calculation with many atoms, this is the projection of the full force vector on the unit tangent of the path.

The images at $s=\pm0.05$ nm are 0.10 nm apart. Energies scale with $E_b$ and forces with $E_b/s_0=4$ eV/nm:

$$E_1=E_2=0.4\times0.5625=0.225\ \text{eV},\qquad F_{1,2}=\mp1.5\times4=\mp6\ \text{eV/nm}.$$

Equation (1) gives

$$E_{\text{top}}=0.225+\frac{0.10\times12}{8}=0.225+0.150=0.375\ \text{eV}.$$

The highest image misses 0.175 eV of the barrier, and the cubic misses 0.025 eV.

What this means depends on the use of the number. In a thermally activated rate proportional to $e^{-E_b/k_BT}$, a barrier that is too low by $\Delta$ makes the rate too high by $e^{\Delta/k_BT}$, with prefactor and temperature held fixed. At 300 K, $k_BT=0.02585$ eV, and the two factors are

$$e^{0.175/0.02585}\approx 870,\qquad e^{0.025/0.02585}\approx2.6 .$$

An error of nearly three orders of magnitude has become a factor below three. For a rate that must be known to ten percent, the cubic is still too coarse at this spacing.

### Effects left out, for the same cell

**Unconverged forces.** Suppose both forces are too large in magnitude by $\delta F$, so that $F_2-F_1$ is too large by $2\delta F$. By (1) the barrier rises by $L\,\delta F/4$. For $\delta F=0.2$ eV/nm this is $0.10\times0.2/4=0.005$ eV, a fifth of the interpolation error.

**An applied field.** Let the polarization be $P_sx$, linear in $x$, with $P_s=50$ µC/cm² and cell volume $v=0.134$ nm³. A field $\mathcal E$ towards positive $x$ adds $-P_sv\mathcal E x$ to the energy. At 1 MV/cm, $P_sv\mathcal E/E_b=0.1045$. The left well rises by about this fraction of $E_b$, while the top, near $x=0$, hardly moves. The barrier from left to right falls to 0.359 eV. The cubic reproduces a linear term without error, so the difference (3) is unchanged. With the well energy known, the cubic gives 0.334 eV. The miss is still about 0.025 eV, but relative to the lower barrier it is 6.9 percent.

**Quantum motion along the path.** Only the motion along $s$ is treated here; changes in the vibrations across the path are left out. With $s$ defined as above, the kinetic energy is $\tfrac12m\dot s^2$, where $m$ is the mass of one oxygen atom. The curvatures of $V$ are $-4$ at the top and $V''(\pm1)=8$ in the wells, so

$$\omega_{\text{top}}=\frac{1}{s_0}\sqrt{\frac{4E_b}{m}},\qquad
\omega_{\text{well}}=\frac{1}{s_0}\sqrt{\frac{8E_b}{m}} .$$

At 300 K the ratios $u=\hbar\omega/k_BT$ are 0.791 and 1.118. For a parabolic barrier, the thermal average of the transmission multiplies the classical rate by $(u_{\text{top}}/2)/\sin(u_{\text{top}}/2)=1.027$. In the well, the rate is inversely proportional to the partition function. This is $1/u_{\text{well}}$ for a classical oscillator and $1/[2\sinh(u_{\text{well}}/2)]$ for a quantum one. Their ratio raises the rate by $\sinh(u_{\text{well}}/2)/(u_{\text{well}}/2)=1.053$. Together the two factors give 1.08, much less than the factor 2.6 left by the interpolation. The well factor already contains the zero-point energy of about 14 meV, which must not be subtracted from the barrier a second time.

### The model beside a real film

One assumption of the model that fails in a real film is uniform reversal. In the model, the left well disappears when the field term matches the steepest slope between well and top. That slope occurs where $V''=12x^2-4=0$, at $x=-1/\sqrt3$, and equals

$$V'\!\left(-\tfrac{1}{\sqrt3}\right)=-\frac{4}{\sqrt3}\left(\frac13-1\right)=\frac{8}{3\sqrt3}\approx1.54 .$$

The required field is $1.54\,E_b/(P_sv)=14.7$ MV/cm. This is 3.7 times a rough breakdown field of 4 MV/cm, so such a film would fail before it switched in this way. Hafnia films switch at roughly 1 to 2 MV/cm, about a tenth of the uniform value. Reversal can start in a small region and spread by the motion of domain walls, which the model leaves out. Thermal energy cannot rescue uniform reversal either. A cubic grain with an edge of 10 nm holds about 7500 cells, and turning them all together would cost about 3000 eV at zero field and still about 2400 eV at 2 MV/cm. The 0.4 eV of one cell is therefore not the activation energy of a film, and the factors 870 and 2.6 above compare estimates of the one-cell barrier with its true value in the model; they do not predict switching times.

The path in real hafnia need not be a symmetric quartic either, and its barrier depends on which atoms are assumed to move and how. The 6.25 percent belongs to this well and this spacing. What carries over to another smooth path is the procedure: choose neighbouring images whose forces point away from each other, use the forces with the energies, find the top from (4), and test it with an image placed there. A mismatch larger than errors in the calculated energies and forces can explain shows that the cubic is too coarse. Agreement at that one point does not exclude a higher top elsewhere between the images; a denser set of images makes it less likely that one is missed. The numerical output below lists the main values.

## Table of computed values

```
REDUCED WELL (dimensionless)
true barrier: 1.0000
energy at x=-0.5 and 0.5: 0.5625, 0.5625
force at x=-0.5 and 0.5: -1.5000, 1.5000
top of force-based cubic: 0.9375
error, highest image: 43.75 %
error, force-based cubic: 6.25 %
cubic through four energies, top: 0.7500
its error: 25.00 %
images at +-0.5: image error 43.75 %, cubic 6.25 %
images at +-0.25: image error 12.11 %, cubic 0.39 %
images at -0.3, 0.7: image error 17.19 %, cubic 4.01 %
HAFNIA-LIKE CELL, rough inputs
barrier 0.4 eV, half path 0.1 nm, temperature 300 K
polarization 50 uC/cm2, cell volume 0.134 nm^3
image spacing: 0.10 nm
thermal energy kT: 0.02585 eV
image energy: 0.2250 eV
image forces: -6.000, 6.000 eV/nm
barrier from force-based cubic: 0.3750 eV
barrier missed by highest image: 0.1750 eV
barrier missed by cubic: 0.0250 eV
rate too high by factor, highest image: 871
rate too high by factor, cubic: 2.63
NEGLECTED EFFECTS
force error 0.2 eV/nm shifts barrier: 0.0050 eV
applied field: 1.0 MV/cm, reduced tilt 0.1045
forward barrier in field, true: 0.3590 eV
forward barrier in field, cubic: 0.3342 eV
error of cubic in field: 6.91 %
oxygen mass used: 15.999 u
u at barrier: 0.791, u in well: 1.118
tunnelling factor on rate: 1.027
well quantum factor on rate: 1.053
product of both factors: 1.081
zero-point energy, harmonic: 14.46 meV
zero-point energy, diagonalized: 14.39 meV
field for uniform reversal: 14.7 MV/cm
rough breakdown field (input): 4 MV/cm
ratio of the two fields: 3.7
cells in a cubic grain of edge 10 nm: 7463
barrier of that grain if rigid: 2985 eV
```
